**Integral extraction of threshold voltage and mobility exponent**

For a linear-regime current I = K (VG − V0)^(1+γ), with V0 = VT + VD/2, the area under the transfer curve divided by the current is the straight line (VG − V0)/(2+γ). Here VG and VD are the gate and drain voltages, VT is the threshold and γ is the mobility exponent. The program builds synthetic data from the full channel integral and asserts the line, its converse, and the corrections for finite drain voltage and gate step. It also asserts that the predicted standard errors match the spread of 4000 noisy traces within 6 %. For true values γ = 0.70 and VT = 8 V, the traces average 0.702 and 7.94 V, with spreads of 0.008 and 0.07 V. Further assertions cover a sweep started above threshold, the first-order effect of contact resistance, linear threshold drift, and the exponent from an exponential density of states. The output shows that a 10 kΩ contact resistance lowers γ by 0.05, several times the random error.

## Program and output

```python
"""Threshold voltage and mobility exponent from a linear-regime transfer curve.
Result under test: if I = K (VG - V0)^(1+gamma), V0 = VT + VD/2, then
H(VG) = (integral of I up to VG) / I(VG) = (VG - V0) / (2 + gamma).
VG, VD: gate and drain voltage; VT: threshold; gamma: mobility exponent, with
mobility = mu_ref (overdrive / v_ref)^gamma.  m = gamma + 2.
All voltages and currents are magnitudes (p-channel device, off at VG = 0).
Synthetic data use the full channel integral, not the power law.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid, solve_ivp
from scipy.optimize import curve_fit

# Rough typical values for a polythiophene transistor on silicon dioxide
vt, gamma, vd = 8.0, 0.7, 2.0                 # V, 1, V
mu_ref, v_ref = 0.01, 30.0                    # cm2/Vs, V
width, length = 1.0, 20e-4                    # cm
oxide_nm, eps_r, temperature = 300.0, 3.9, 300.0
cap = eps_r * const.epsilon_0 / (oxide_nm * 1e-9) * 1e-4    # F/cm2
step, v_max, v_fit = 0.5, 60.0, 20.0          # V
noise_rel, noise_abs = 0.01, 1e-9             # 1, A
m = gamma + 2
p = gamma + 1
v0 = vt + vd / 2
gate = np.arange(0, v_max + step / 2, step)
fit = gate >= v_fit - 1e-9
scale = width / length * cap * mu_ref / v_ref**gamma


def channel_current(vg, threshold=vt):
    source = np.maximum(vg - threshold, 0)
    drain = np.maximum(vg - threshold - vd, 0)
    return scale * (source**m - drain**m) / m


def ratio(current):
    area = cumulative_trapezoid(current, gate, axis=-1, initial=0)
    return area, area[..., fit] / current[..., fit]


def extract(current):
    h = ratio(current)[1]
    slope, intercept = np.polyfit(gate[fit], h.T, 1)
    return 1 / slope - 2, -intercept / slope - vd / 2


def mobility(current, g, threshold):
    g = np.asarray(g)[..., None]
    w = gate[fit] - np.asarray(threshold)[..., None] - vd / 2
    values = current[..., fit] * length * v_ref**g / (width * cap * vd * w**p_of(g))
    return values.mean(axis=-1)


def p_of(g):
    return 1 + g


def predicted_spread(current, start):
    """Standard errors of gamma and VT by linear propagation of current noise."""
    idx = np.where(gate >= start - 1e-9)[0]
    trap = cumulative_trapezoid(np.eye(gate.size), gate, axis=0, initial=0)
    area = trap @ current
    h = area[idx] / current[idx]
    dh = trap[idx] / current[idx, None]
    dh[np.arange(idx.size), idx] -= area[idx] / current[idx]**2
    solver = np.linalg.pinv(np.column_stack([gate[idx], np.ones(idx.size)]))
    a, b = solver @ h
    da, db = solver @ dh
    sd = np.hypot(noise_rel * current, noise_abs)
    d_gamma = -da / a**2
    d_vt = -db / a + b * da / a**2
    return np.sqrt(np.sum((d_gamma * sd)**2)), np.sqrt(np.sum((d_vt * sd)**2))


# Closed current formula against the channel integral, also in saturation
for vg in (9.0, 12.0, 20.0, 60.0):
    u = vg - vt
    direct = quad(lambda v: width / length * cap * mu_ref
                  * ((u - v) / v_ref)**gamma * (u - v), 0, min(u, vd),
                  epsabs=0, epsrel=1e-9)[0]
    assert abs(direct / channel_current(vg) - 1) < 1e-7

# Ideal power law: the ratio by quadrature against the straight line
for g in (-0.3, 0.0, 0.7, 1.5):
    for u in (5.0, 40.0):
        h = quad(lambda x: x**(1 + g), 0, u)[0] / u**(1 + g)
        assert abs(h - u / (2 + g)) < 1e-6

# Converse: a straight ratio forces a power-law current
ode = solve_ivp(lambda v, y: m * y / (v - v0), (20, 60), [1.0],
                rtol=1e-10, atol=1e-12)
current_ratio = (ode.y[0, -1] / (60 - v0)) / (1 / (20 - v0))
assert abs(np.log(current_ratio) / np.log((60 - v0) / (20 - v0)) - p) < 1e-6

# Finite drain voltage and finite gate step: corrections to the ratio
clean = channel_current(gate)
area_clean, h_clean = ratio(clean)
drain_corr, step_corr = {}, {}
for vg in (20.0, 40.0):
    w = vg - v0
    exact = quad(channel_current, vt, vg, points=[vt + vd], epsabs=0,
                 epsrel=1e-10, limit=200)[0] / channel_current(vg)
    drain_corr[vg] = exact - w / m
    assert abs(drain_corr[vg] / ((m - 1) * vd**2 / (12 * m * w)) - 1) < 0.03
    k = int(round(vg / step))
    step_corr[vg] = area_clean[k] / clean[k] - exact
    assert abs(step_corr[vg] / (step**2 * p / (12 * w)) - 1) < 0.05

# Tangent extrapolation at the top of the sweep
dv = 1e-3
slope_top = (channel_current(v_max + dv) - channel_current(v_max - dv)) / (2 * dv)
tangent = v_max - channel_current(v_max) / slope_top
assert abs(tangent - (v0 + (v_max - v0) * gamma / p)) < 0.05

# Noise-free extraction
g_clean, vt_clean = extract(clean)
assert abs(g_clean - gamma) < 0.01 and abs(vt_clean - vt) < 0.1

# Noisy traces
rng = np.random.default_rng(12345)
n_traces = 4000
shape = (n_traces, gate.size)
traces = (clean * (1 + noise_rel * rng.standard_normal(shape))
          + noise_abs * rng.standard_normal(shape))
g_all, vt_all = extract(traces)
sg, sv = predicted_spread(clean, v_fit)
sg30, sv30 = predicted_spread(clean, 30.0)
assert abs(g_all.std() / sg - 1) < 0.06 and abs(vt_all.std() / sv - 1) < 0.06
assert abs(g_all.mean() - g_clean) < 0.1 * sg
assert abs(vt_all.mean() - vt_clean) < 0.1 * sv
mu_all = mobility(traces, g_all, vt_all)
assert abs(mu_all.mean() / mu_ref - 1) < 0.02
one = traces[0]
area_one, h_one = ratio(one)
g_one, vt_one = g_all[0], vt_all[0]
assert abs(g_one - g_clean) < 4 * sg and abs(vt_one - vt_clean) < 4 * sv
line_a, line_b = np.polyfit(gate[fit], h_one, 1)
rms = np.sqrt(np.mean((h_one - line_a * gate[fit] - line_b)**2))

# Rival 1: current divided by its numerical derivative
d_ratio = traces[:, fit] / np.gradient(traces, step, axis=1)[:, fit]
g_der = 1 / np.polyfit(gate[fit], d_ratio.T, 1)[0] - 1
err_int = np.median(np.abs(g_all - gamma))
err_der = np.median(np.abs(g_der - gamma))
assert err_der > 3 * err_int


# Rival 2: direct nonlinear fit of the logarithm of the current
def log_law(v, c, power, onset):
    return c + power * np.log(np.maximum(v - onset, 1e-6))


start = [np.log(scale * vd), p, v0]
direct_fits = np.array([curve_fit(log_law, gate[fit], np.log(t[fit]), p0=start)[0]
                        for t in traces[:300]])
sg_log, sv_log = direct_fits[:, 1].std(), direct_fits[:, 2].std()

# Sweep started above threshold: two-column and three-column regressions
v_late = 15.0
late = gate >= v_late
late_area = cumulative_trapezoid(clean[late], gate[late], initial=0)
keep = gate[late] >= v_fit - 1e-9
x, cur = gate[late][keep], clean[late][keep]
h_late = late_area[keep] / cur
a2, b2 = np.polyfit(x, h_late, 1)
columns = np.column_stack([x, np.ones(x.size), cur[0] / cur])
a3, b3, c3 = np.linalg.lstsq(columns, h_late, rcond=None)[0]
g2, vt2 = 1 / a2 - 2, -b2 / a2 - vd / 2
g3, vt3 = 1 / a3 - 2, -b3 / a3 - vd / 2
assert abs(g2 - gamma) > 0.05
assert abs(g3 - gamma) < 0.2 * abs(g2 - gamma)
assert abs(vt3 - vt) < 0.2 * abs(vt2 - vt)


# Neglected effects: shifts relative to the noise-free extraction
def shift(current):
    g, v = extract(current)
    return g - g_clean, v - vt_clean


# First-order bending of the ratio by a series resistance
u, load = 40.0, 1e-3
bent = lambda y: load * (y / u)**p / (1 + load * (y / u)**p)
bend = quad(bent, 0, u, epsabs=0, epsrel=1e-11)[0] / bent(u) - u / m
assert abs(bend / (load * u * (m - 1) / (m * (2 * m - 1))) - 1) < 0.01
r_contact = 1e4 / width                       # ohm, from 10 kohm cm
contact = shift(clean / (1 + r_contact * clean / vd))
assert contact[0] < 0

# Gradual turn-on: overdrive replaced by a smooth function of width 1 V
soft_v = 1.0
nodes, weights = np.polynomial.legendre.leggauss(8)
local = gate[:, None] - vt - vd * (nodes + 1) / 2
smooth = soft_v * np.logaddexp(0, local / soft_v)
onset = shift(scale * (smooth**p) @ weights * vd / 2)
swing = soft_v * np.log(10) / p
leak_a = 1e-9
leak = shift(clean + leak_a)

# Threshold drifting linearly by 1 V during the sweep
drift_v = 1.0
eps = drift_v / v_max
drift = shift(channel_current(gate, vt + eps * gate))
assert abs(drift[0]) < 0.002
assert abs(drift[1] - (v0 / (1 - eps) - v0)) < 0.02

# Exponential density of states: sheet conductance against sheet charge
t_ratio = 1 + gamma / 2


def sheet(s):
    # substitution x = y^2 removes the integrable singularity at x = 0
    f = lambda y: 2 * y * np.exp(t_ratio * y * y) / np.sqrt(np.expm1(y * y))
    return quad(f, 0, np.sqrt(s), epsabs=0, epsrel=1e-9)[0], np.sqrt(np.expm1(s))


(s1, q1), (s2, q2) = sheet(14.0), sheet(16.0)
assert abs(np.log(s2 / s1) / np.log(q2 / q1) - (1 + gamma)) < 1e-3
t0 = t_ratio * temperature
heating = 2 * (t0 / (temperature + 10) - 1) - gamma

print(f"true VT {vt:.2f} V, gamma {gamma:.2f}, VD {vd:.1f} V")
print(f"mobility {mu_ref:.4f} cm2/Vs at overdrive {v_ref:.0f} V")
print(f"width {width*10:.0f} mm, length {length*1e4:.0f} um")
print(f"oxide {oxide_nm:.0f} nm, eps_r {eps_r:.1f}, capacitance {cap*1e9:.2f} nF/cm2")
print(f"sweep 0 to {v_max:.0f} V, step {step:.1f} V, fit from {v_fit:.0f} V")
print(f"noise {noise_rel*100:.1f} % of current plus {noise_abs*1e9:.1f} nA")
print(f"tangent intercept at {v_max:.0f} V: {tangent:.2f} V")
for vg in (20.0, 40.0):
    print(f"VG {vg:.0f} V: H correction from VD {drain_corr[vg]*1e3:.2f} mV,"
          f" from step {step_corr[vg]*1e3:.2f} mV")
print(f"noise-free extraction: gamma {g_clean:.4f}, VT {vt_clean:.3f} V")
print("one noisy trace: VG (V), I (uA), area (uA V), H (V), line (V)")
for vg in (20, 30, 40, 50, 60):
    k = int(round(vg / step))
    print(f"  {vg:3d} {one[k]*1e6:8.4f} {area_one[k]*1e6:9.3f}"
          f" {area_one[k]/one[k]:8.3f} {line_a*vg+line_b:8.3f}")
print(f"line slope {line_a:.5f}, intercept {line_b:.4f} V, rms residual {rms:.3f} V")
print(f"zero crossing of line {-line_b/line_a:.3f} V")
print(f"one trace: gamma {g_one:.4f}, VT {vt_one:.3f} V, mobility {mu_all[0]:.5f} cm2/Vs")
print(f"predicted standard error: gamma {sg:.4f}, VT {sv:.3f} V")
print(f"spread of {n_traces} traces: gamma {g_all.std():.4f}, VT {vt_all.std():.3f} V")
print(f"mean of traces: gamma {g_all.mean():.4f}, VT {vt_all.mean():.3f} V")
print(f"mobility mean {mu_all.mean():.5f}, spread {mu_all.std():.5f} cm2/Vs")
print(f"predicted error, fit from 30 V: gamma {sg30:.4f}, VT {sv30:.3f} V")
print(f"median gamma error: integral {err_int:.4f}, derivative {err_der:.4f}")
print(f"direct log fit, 300 traces, spread: gamma {sg_log:.4f}, VT {sv_log:.3f} V")
print(f"sweep from {v_late:.0f} V, two columns: gamma {g2:.4f}, VT {vt2:.3f} V")
print(f"sweep from {v_late:.0f} V, three columns: gamma {g3:.4f}, VT {vt3:.3f} V")
print("shifts of noise-free result by neglected effects:")
print(f"  contact {r_contact/1e3:.0f} kohm: gamma {contact[0]:+.4f}, VT {contact[1]:+.3f} V")
print(f"  contact share at {v_max:.0f} V: R I/VD = {r_contact*clean[-1]/vd*100:.2f} %")
print(f"  turn-on width {soft_v:.1f} V: gamma {onset[0]:+.4f}, VT {onset[1]:+.3f} V")
print(f"  its subthreshold swing {swing:.2f} V/decade")
print(f"  leakage {leak_a*1e9:.1f} nA: gamma {leak[0]:+.5f}, VT {leak[1]:+.4f} V")
print(f"  drift {drift_v:.1f} V in sweep: gamma {drift[0]:+.5f}, VT {drift[1]:+.3f} V")
print(f"  heating {temperature:.0f} to {temperature+10:.0f} K, T0 {t0:.0f} K:"
      f" gamma {heating:+.4f}")
thermal = const.k * temperature / const.e
print(f"thermal voltage / overdrive at fit start {thermal/(v_fit-vt)*100:.2f} %")
print(f"oxide field at {v_max:.0f} V: {v_max/(oxide_nm*1e-7)/1e6:.2f} MV/cm")
print(f"lateral field {vd/length/1e6:.4f} MV/cm")
print(f"sheet density at {v_max:.0f} V: {cap*(v_max-v0)/const.e:.2e} per cm2")
print("checks complete")
```

Running it gives:

```
true VT 8.00 V, gamma 0.70, VD 2.0 V
mobility 0.0100 cm2/Vs at overdrive 30 V
width 10 mm, length 20 um
oxide 300 nm, eps_r 3.9, capacitance 11.51 nF/cm2
sweep 0 to 60 V, step 0.5 V, fit from 20 V
noise 1.0 % of current plus 1.0 nA
tangent intercept at 60 V: 30.00 V
VG 20 V: H correction from VD 19.05 mV, from step 3.21 mV
VG 40 V: H correction from VD 6.77 mV, from step 1.14 mV
noise-free extraction: gamma 0.7026, VT 7.945 V
one noisy trace: VG (V), I (uA), area (uA V), H (V), line (V)
   20   0.6306     2.572    4.079    4.112
   30   1.8829    14.674    7.793    7.797
   40   3.6445    41.883   11.492   11.481
   50   5.8598    89.161   15.216   15.165
   60   8.4413   160.918   19.063   18.849
line slope 0.36843, intercept -3.2563 V, rms residual 0.110 V
zero crossing of line 8.838 V
one trace: gamma 0.7142, VT 7.838 V, mobility 0.00990 cm2/Vs
predicted standard error: gamma 0.0078, VT 0.074 V
spread of 4000 traces: gamma 0.0077, VT 0.073 V
mean of traces: gamma 0.7024, VT 7.944 V
mobility mean 0.00997, spread 0.00005 cm2/Vs
predicted error, fit from 30 V: gamma 0.0137, VT 0.167 V
median gamma error: integral 0.0054, derivative 0.4452
direct log fit, 300 traces, spread: gamma 0.0121, VT 0.172 V
sweep from 15 V, two columns: gamma 0.6099, VT 9.565 V
sweep from 15 V, three columns: gamma 0.7007, VT 7.977 V
shifts of noise-free result by neglected effects:
  contact 10 kohm: gamma -0.0522, VT +0.319 V
  contact share at 60 V: R I/VD = 4.26 %
  turn-on width 1.0 V: gamma +0.0040, VT -0.069 V
  its subthreshold swing 1.35 V/decade
  leakage 1.0 nA: gamma +0.00281, VT -0.0585 V
  drift 1.0 V in sweep: gamma +0.00011, VT +0.150 V
  heating 300 to 310 K, T0 405 K: gamma -0.0871
thermal voltage / overdrive at fit start 0.22 %
oxide field at 60 V: 2.00 MV/cm
lateral field 0.0010 MV/cm
sheet density at 60 V: 3.66e+12 per cm2
checks complete
```
